# Radical loss rate from axial decay in a flow tube: test program

```python
"""Loss rate of a radical from its axial decay in a flow tube.

Result under test: k = u*kappa + D*kappa**2, where
  kappa  axial decay constant of the density, n ~ exp(-kappa z)   [1/m]
  u      uniform gas velocity                                     [m/s]
  D      diffusivity of the radical                               [m^2/s]
  k      total first-order loss rate                              [1/s]
The steady balance is u n' = D n'' - k n.  The formula is compared with
finite differences, with a sum over drifting and spreading puffs, and with
radially resolved solutions.  Some neglected effects are sized for one tube.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc, j0, j1

kappa, u, D = 20.0, 10.0, 0.05
k_flow = u * kappa
k_diff = D * kappa**2
k = k_flow + k_diff
speed = u + D * kappa
layer = kappa + u / D          # growth constant of the outlet layer, 1/m

# ---------- axial finite differences ----------
length, cells = 0.2, 4000
h = length / cells
z = np.linspace(0.0, length, cells + 1)
mid = cells // 2


def axial_profile(loss, outlet):
    """Density with n(0)=1; outlet is 'flat' (n'=0) or 'absorbing' (n=0)."""
    loss = loss * np.ones(cells + 1)
    lower = np.full(cells + 1, D / h**2 + u / (2 * h))
    upper = np.full(cells + 1, D / h**2 - u / (2 * h))
    diag = -2 * D / h**2 - loss
    diag[0], upper[0] = 1.0, 0.0
    if outlet == "flat":
        lower[-1] = 2 * D / h**2
    else:
        lower[-1], diag[-1] = 0.0, 1.0
    bands = np.zeros((3, cells + 1))
    bands[0, 1:] = upper[:-1]
    bands[1] = diag
    bands[2, :-1] = lower[1:]
    rhs = np.zeros(cells + 1)
    rhs[0] = 1.0
    return solve_banded((1, 1), bands, rhs)


def local_decay(density, i):
    return -np.log(density[i + 1] / density[i - 1]) / (2 * h)


flat = axial_profile(k, "flat")
absorbing = axial_profile(k, "absorbing")
kappa_fd = local_decay(flat, mid)
assert abs(kappa_fd - kappa) < 1e-3
difference = flat - absorbing
layer_fd = np.log(difference[-101] / difference[-301]) / (200 * h)
assert abs(layer_fd - layer) < 0.02
decay_5mm = local_decay(flat, cells - round(0.005 / h))
decay_25mm = local_decay(flat, cells - round(0.025 / h))
kappa_without_diffusion = k / u

# ---------- steady source as a sum of puffs (t = s^2) ----------


def puff_density(x):
    def f(s):
        t = s * s
        return 2 * np.exp(-(x - u * t)**2 / (4 * D * t) - k * t) \
            / np.sqrt(4 * np.pi * D)
    return quad(f, 0, 0.55, epsabs=0, epsrel=1e-10, limit=300)[0]


def puff_loss_beyond(x):
    def f(s):
        t = s * s
        return 2 * s * k * np.exp(-k * t) * 0.5 \
            * erfc((x - u * t) / np.sqrt(4 * D * t))
    return quad(f, 0, 0.55, epsabs=0, epsrel=1e-10, limit=300)[0]


z1, z2 = 0.05, 0.15
kappa_puff = np.log(puff_density(z1) / puff_density(z2)) / (z2 - z1)
speed_puff = puff_loss_beyond(z1) / puff_density(z1)
assert abs(kappa_puff - kappa) < 1e-5
assert abs(speed_puff - speed) < 1e-5

# ---------- the tube: oxygen atoms in O2, rough typical values ----------
R, T, p_torr, viscosity = 0.010, 300.0, 0.5, 2e-5
p = p_torr * const.torr
m_atom = 16.0 * const.atomic_mass
m_gas = 32.0 * const.atomic_mass
kT = const.k * T
gas_density = p / kT
v_th = np.sqrt(8 * kT / (np.pi * m_atom))
reduced = m_atom * m_gas / (m_atom + m_gas)
diameter = 0.30e-9
D_hard = 3 / (8 * gas_density * diameter**2) \
    * np.sqrt(kT / (2 * np.pi * reduced))
assert abs(D_hard / D - 1) < 0.3   # rough diameter, so a rough agreement
sccm = np.pi * R**2 * u * 1e6 * 60 * (p / const.atm) * (273.15 / T)
reynolds = gas_density * m_gas * u * 2 * R / viscosity
free_path = 3 * D / v_th

# ---------- radial structure, x = r/R ----------


def radial(velocity, gas_loss=0.0):
    """Return n, x dn/dx at the wall, then means of n and velocity*n."""
    def rhs(x, y):
        v = velocity(x)
        source = R**2 / D * (D * kappa**2 + v * kappa - gas_loss)
        return [y[1] / x, -x * source * y[0], 2 * x * y[0],
                2 * x * v * y[0]]
    sol = solve_ivp(rhs, (1e-6, 1.0), [1.0, 0.0, 0.0, 0.0],
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


def plug(x):
    return u


def parabolic(x):
    return 2 * u * (1 - x * x)


edge, slope, mean, _ = radial(plug)
k_wall_plug = -2 * D * slope / (R**2 * mean)
assert abs(k_wall_plug - k) < 1e-4
biot = -slope / edge
alpha = R * np.sqrt(k / D)
assert abs(biot - alpha * j1(alpha) / j0(alpha)) < 1e-6


def probability(wall_speed):
    """Loss probability from (v/4) g/(1-g/2) = wall_speed."""
    return (4 * wall_speed / v_th) / (1 + 2 * wall_speed / v_th)


gamma_mixed = probability(k * R / 2)
gamma_radial = probability(biot * D / R)
alpha_next = brentq(lambda a: a * j1(a) - biot * j0(a), 3.5, 5.0)
k_next = D * (alpha_next / R)**2
kappa_next = (-u + np.sqrt(u * u + 4 * D * k_next)) / (2 * D)

_, slope_p, mean_p, flow_p = radial(parabolic)
k_wall_par = -2 * D * slope_p / (R**2 * mean_p)
assert abs(k_wall_par - (D * kappa**2 + kappa * flow_p / mean_p)) < 1e-4
k_gas_par = brentq(lambda q: radial(parabolic, q)[1], 200.0, 240.0)
peclet = u * R / D
k_dispersion = k_flow + k_diff * (1 + peclet**2 / 48)
assert abs(k_gas_par - k_dispersion) < 0.05  # higher orders are dropped

# ---------- expansion of the gas along the pressure drop ----------
# N*u and N*D are constant (N = gas density); diffusion acts on the fraction.
gradient = 8 * viscosity * u / R**2
relative_gradient = gradient / p
kappa_fraction = kappa - relative_gradient
k_expansion = u * kappa_fraction + D * kappa_fraction**2
pressure_ratio = 1 - relative_gradient * (z - z[mid])
fraction = axial_profile(k_expansion * pressure_ratio, "flat")
kappa_expansion = local_decay(fraction * pressure_ratio, mid)
# slow change of the decay constant along z is left out of the formula
assert abs(kappa_expansion - kappa) < 0.05

# ---------- second-order loss O + O + M, rough coefficient ----------
three_body = 5e-33             # cm^6/s
atom_fraction = 0.01
N_cm3 = gas_density * 1e-6
k_second = 2 * three_body * atom_fraction * N_cm3**2
assert k_second < 1e-3 * k

print(f"decay constant kappa: {kappa:.1f} 1/m")
print(f"gas velocity u: {u:.1f} m/s")
print(f"diffusivity D: {D:.3f} m^2/s")
print(f"flow term u*kappa: {k_flow:.1f} 1/s")
print(f"diffusion term D*kappa^2: {k_diff:.1f} 1/s")
print(f"loss rate k: {k:.1f} 1/s")
print(f"mean lifetime 1/k: {1e3 / k:.2f} ms")
print(f"shortfall if diffusion is omitted: {100 * k_diff / k:.1f} %")
print(f"diffusive speed D*kappa: {D * kappa:.2f} m/s")
print(f"transport speed u+D*kappa: {speed:.2f} m/s")
print(f"decay constant from finite differences: {kappa_fd:.4f} 1/m")
print(f"decay constant from puffs: {kappa_puff:.4f} 1/m")
print(f"transport speed from puffs: {speed_puff:.4f} m/s")
print(f"decay constant k/u without diffusion: "
      f"{kappa_without_diffusion:.1f} 1/m")
print(f"outlet-layer constant, formula: {layer:.1f} 1/m")
print(f"outlet-layer constant, finite differences: {layer_fd:.2f} 1/m")
print(f"outlet-layer thickness: {1e3 / layer:.2f} mm")
print(f"apparent decay 5 mm before flat outlet: {decay_5mm:.2f} 1/m")
print(f"apparent decay 25 mm before flat outlet: {decay_25mm:.2f} 1/m")
print(f"tube radius: {R * 1e3:.0f} mm")
print(f"gas temperature: {T:.0f} K")
print(f"pressure: {p_torr:.1f} Torr")
print(f"viscosity (rough): {viscosity:.0e} Pa s")
print(f"hard-sphere diameter (rough): {diameter * 1e9:.2f} nm")
print(f"hard-sphere diffusivity: {D_hard:.3f} m^2/s")
print(f"gas flow: {sccm:.0f} sccm")
print(f"Reynolds number: {reynolds:.1f} (no unit)")
print(f"thermal speed of O atoms: {v_th:.0f} m/s")
print(f"mean free path 3D/v: {free_path * 1e3:.2f} mm")
print(f"mean free path / radius: {free_path / R:.3f} (no unit)")
print(f"k from radial solution, plug flow: {k_wall_plug:.3f} 1/s")
print(f"wall density / axis density: {edge:.3f} (no unit)")
print(f"wall-loss probability, flat density: {gamma_mixed:.5f} (no unit)")
print(f"wall-loss probability, radial profile: "
      f"{gamma_radial:.5f} (no unit)")
print(f"decay length of next radial mode: {1e3 / kappa_next:.2f} mm")
print(f"k, parabolic flow, wall loss: {k_wall_par:.2f} 1/s")
print(f"k, parabolic flow, gas loss: {k_gas_par:.2f} 1/s")
print(f"k, gas loss, dispersion formula: {k_dispersion:.2f} 1/s")
print(f"Peclet number u*R/D: {peclet:.1f} (no unit)")
print(f"relative pressure drop: {100 * relative_gradient:.1f} % per m")
print(f"decay constant of mole fraction: {kappa_fraction:.2f} 1/m")
print(f"k with gas expansion: {k_expansion:.2f} 1/s")
print(f"density decay, expansion test: {kappa_expansion:.3f} 1/m")
print(f"three-body coefficient (rough): {three_body:.0e} cm^6/s")
print(f"atom fraction (chosen): {100 * atom_fraction:.0f} %")
print(f"second-order loss rate: {k_second:.3f} 1/s")
print("all assertions hold")
```

Printed output:

```
decay constant kappa: 20.0 1/m
gas velocity u: 10.0 m/s
diffusivity D: 0.050 m^2/s
flow term u*kappa: 200.0 1/s
diffusion term D*kappa^2: 20.0 1/s
loss rate k: 220.0 1/s
mean lifetime 1/k: 4.55 ms
shortfall if diffusion is omitted: 9.1 %
diffusive speed D*kappa: 1.00 m/s
transport speed u+D*kappa: 11.00 m/s
decay constant from finite differences: 20.0000 1/m
decay constant from puffs: 20.0000 1/m
transport speed from puffs: 11.0000 m/s
decay constant k/u without diffusion: 22.0 1/m
outlet-layer constant, formula: 220.0 1/m
outlet-layer constant, finite differences: 220.00 1/m
outlet-layer thickness: 4.55 mm
apparent decay 5 mm before flat outlet: 13.60 1/m
apparent decay 25 mm before flat outlet: 19.95 1/m
tube radius: 10 mm
gas temperature: 300 K
pressure: 0.5 Torr
viscosity (rough): 2e-05 Pa s
hard-sphere diameter (rough): 0.30 nm
hard-sphere diffusivity: 0.050 m^2/s
gas flow: 113 sccm
Reynolds number: 8.6 (no unit)
thermal speed of O atoms: 630 m/s
mean free path 3D/v: 0.24 mm
mean free path / radius: 0.024 (no unit)
k from radial solution, plug flow: 220.000 1/s
wall density / axis density: 0.893 (no unit)
wall-loss probability, flat density: 0.00696 (no unit)
wall-loss probability, radial profile: 0.00737 (no unit)
decay length of next radial mode: 3.31 mm
k, parabolic flow, wall loss: 225.61 1/s
k, parabolic flow, gas loss: 221.68 1/s
k, gas loss, dispersion formula: 221.67 1/s
Peclet number u*R/D: 2.0 (no unit)
relative pressure drop: 24.0 % per m
decay constant of mole fraction: 19.76 1/m
k with gas expansion: 217.12 1/s
density decay, expansion test: 19.982 1/m
three-body coefficient (rough): 5e-33 cm^6/s
atom fraction (chosen): 1 %
second-order loss rate: 0.026 1/s
all assertions hold
```
